\section{Limits and scaling of diffusion in a two-domain monolayer}

\subsection{Model and conventions}

The surface of a model wiring metal carries a monolayer with two kinds of domain, 1 and 2, each covering half of the area. Dilute adatoms diffuse over it. In domain $i$ their surface concentration is $c=K_i a$, where the activity $a$ has the dimension of a surface concentration and $K_i$ is a pure number. The domains are isotropic, with diffusivity $D_i$, and the domain boundaries offer no resistance, so that $a$ and the normal flux are continuous there. With the permeability $P_i=D_iK_i$,
\begin{equation}
\mathbf J=-P\,\nabla a,\qquad K\,\frac{\partial a}{\partial t}=\nabla\cdot(P\,\nabla a).
\label{eq:local}
\end{equation}
In a steady state $\nabla\cdot\mathbf J=0$. Averages over an area containing many domains define the effective tensor $\mathsf P$ through $\langle\mathbf J\rangle=-\mathsf P\,\langle\nabla a\rangle$. The pattern is taken to be statistically isotropic and statistically unchanged when the labels 1 and 2 are exchanged. Isotropy reduces $\mathsf P$ to a scalar $P_{\rm eff}$.

When $a$ is nearly uniform over the averaging area, $\langle c\rangle=\langle K\rangle a$. The effective diffusivity, defined by $\langle\mathbf J\rangle=-D_{\rm eff}\nabla\langle c\rangle$, is therefore
\begin{equation}
D_{\rm eff}=\frac{P_{\rm eff}}{\langle K\rangle}=\frac{2P_{\rm eff}}{K_1+K_2}
\quad\text{at half coverage.}
\label{eq:deff}
\end{equation}

\subsection{Dimensional analysis}

Let $\ell$ be the domain size. Replacing $\mathbf r$ by $\mathbf r/\ell$ multiplies both $\langle\mathbf J\rangle$ and $\langle\nabla a\rangle$ by the same factor, so $\ell$ drops out of $P_{\rm eff}$. The steady problem contains no material parameters besides $P_1$ and $P_2$, and it is linear in them under a common rescaling. Hence
\begin{equation}
P_{\rm eff}=P_1 f(\rho),\qquad \rho=\frac{P_2}{P_1},\qquad
\frac{D_{\rm eff}}{D_1}=\frac{2f(\rho)}{1+K_2/K_1}.
\label{eq:dim}
\end{equation}
Dimensional analysis leaves $f$ open. Two symmetries fix it.

\subsection{Duality}

Let $\mathbf E=-\nabla a$, and let $\mathsf R$ rotate vectors by $90^\circ$, so that $\mathsf R(v_x,v_y)=(-v_y,v_x)$. In two dimensions this rotation turns a curl-free field into a divergence-free one, and the reverse. With $P_0=(P_1P_2)^{1/2}$, define
\begin{equation}
\mathbf E'=\frac{\mathsf R\mathbf J}{P_0},\qquad \mathbf J'=P_0\,\mathsf R\mathbf E .
\end{equation}
Then $\mathbf E'$ is curl-free, $\mathbf J'$ is divergence-free, and $\mathbf J=P\mathbf E$ gives
\begin{equation}
\mathbf J'=\frac{P_1P_2}{P}\,\mathbf E'.
\end{equation}
The new fields solve the steady problem on the same pattern with $P_1$ and $P_2$ exchanged. Averaging them yields
\begin{equation}
\mathsf P(P_2,P_1)=P_1P_2\,\mathsf R\,\mathsf P(P_1,P_2)^{-1}\mathsf R^{-1}.
\label{eq:tensor}
\end{equation}
If $x$ and $y$ are principal axes of $\mathsf P$, the $yy$ component reads
\begin{equation}
P_{xx}(P_1,P_2)\,P_{yy}(P_2,P_1)=P_1P_2 .
\label{eq:dual}
\end{equation}

For the isotropic pattern, \eqref{eq:dual} becomes $f(\rho)f(1/\rho)=1$. Exchange symmetry, $P_1f(\rho)=P_2f(1/\rho)$, gives $f(\rho)=\rho f(1/\rho)$. Multiplying the two relations leads to $f^2=\rho$, and since $f>0$,
\begin{equation}
P_{\rm eff}=(P_1P_2)^{1/2},\qquad
D_{\rm eff}=\frac{2(K_1K_2D_1D_2)^{1/2}}{K_1+K_2}.
\label{eq:main}
\end{equation}
With $u=\ln(K_2/K_1)$ the second result takes the form
\begin{equation}
D_{\rm eff}=\frac{(D_1D_2)^{1/2}}{\cosh(u/2)} .
\label{eq:sech}
\end{equation}
Thus $D_{\rm eff}\le(D_1D_2)^{1/2}$, with equality at $K_1=K_2$. If $D_1=D_2$ but $K_1\neq K_2$, the effective diffusivity lies below the common value.

\subsection{Regimes of the permeability contrast}

Parallel stripes of equal width provide two reference values: the arithmetic mean $A=(P_1+P_2)/2$ along the stripes and the harmonic mean $H=2P_1P_2/(P_1+P_2)$ across them. Their product is $P_1P_2$, in agreement with \eqref{eq:dual}, so that $P_{\rm eff}^2=AH$.

For weak contrast put $P_2=P_1(1+\eta)$ with $|\eta|\ll1$. Then
\begin{equation}
\frac{P_{\rm eff}}{P_1}=1+\frac{\eta}{2}-\frac{\eta^2}{8}+\dots,\qquad
\frac{H}{P_1}=1+\frac{\eta}{2}-\frac{\eta^2}{4}+\dots,\qquad
\frac{A}{P_1}=1+\frac{\eta}{2}.
\end{equation}
The three agree to first order, and the second-order term of $P_{\rm eff}$ lies midway between those of $A$ and $H$.

For arbitrary contrast let $\sigma=\ln(P_1/P_2)$. Then $P_{\rm eff}/A=1/\cosh(\sigma/2)$, which tends to $2e^{-|\sigma|/2}$ for $|\sigma|\gg1$. When $P_2\to0$ at fixed $P_1$, $A$ stays finite, $H$ vanishes as $2P_2$, and $P_{\rm eff}$ vanishes as $P_2^{1/2}$. The dependence of $P_{\rm eff}$ on $P_2$ is one power law from weak to strong contrast, without a crossover. The same holds for $D_{\rm eff}$ as a function of $D_2$ at fixed $D_1$, $K_1$ and $K_2$.

\subsection{Regimes of the partition ratio}

At fixed $D_1$ and $D_2$, equation \eqref{eq:sech} has the limits
\begin{equation}
\frac{D_{\rm eff}}{(D_1D_2)^{1/2}}=
\begin{cases}
1-u^2/8+\dots, & |u|\ll1,\\[2pt]
2e^{-|u|/2}\left(1-e^{-|u|}+\dots\right), & |u|\gg1.
\end{cases}
\label{eq:ulimits}
\end{equation}
So $D_{\rm eff}$ rises as $K_2^{1/2}$ for $K_2\ll K_1$, passes a maximum at $K_2=K_1$ and falls as $K_2^{-1/2}$ for $K_2\gg K_1$. In the last regime the growing store of adatoms in domain 2 outweighs the growth of $P_{\rm eff}$. Let a crossover be the point where the leading forms of two regimes meet. Here it satisfies $2e^{-|u|/2}=1$, a partition ratio of 4 or $1/4$, where \eqref{eq:sech} gives a factor of $4/5$.

\subsection{Temperature}

Let $D_i=D_0e^{-E_i/k_BT}$ and $K_2/K_1=e^{\Delta/k_BT}$, with $\Delta$ the additional binding energy in domain 2 and with $D_0$, $E_i$ and $\Delta$ independent of temperature. The apparent activation energy follows from \eqref{eq:sech}:
\begin{equation}
E_{\rm app}=-\frac{d\ln D_{\rm eff}}{d(1/k_BT)}
=\frac{E_1+E_2}{2}+\frac{\Delta}{2}\tanh\frac{\Delta}{2k_BT}.
\label{eq:eapp}
\end{equation}
The partition term is $\Delta^2/(4k_BT)$ for $k_BT\gg|\Delta|$ and $(|\Delta|/2)(1-2e^{-|\Delta|/k_BT})$ for $k_BT\ll|\Delta|$. The leading forms meet at $k_BT=|\Delta|/2$.

\subsection{Departure from half coverage}

Let domain 1 cover the fraction $\phi_1=\tfrac12+\varepsilon$, and consider a family of isotropic patterns in which exchanging the labels is equivalent to replacing $\varepsilon$ by $-\varepsilon$. Duality then gives $P_{\rm eff}(\varepsilon)P_{\rm eff}(-\varepsilon)=P_1P_2$. Thus $\ln[P_{\rm eff}/(P_1P_2)^{1/2}]$ is odd in $\varepsilon$, but its slope needs a further premise. As a closure, take the two-dimensional effective-medium equation
\begin{equation}
\phi_1\frac{P_1-P_{\rm eff}}{P_1+P_{\rm eff}}+(1-\phi_1)\frac{P_2-P_{\rm eff}}{P_2+P_{\rm eff}}=0 .
\label{eq:ema}
\end{equation}
Clearing denominators gives $P_{\rm eff}^2-2\varepsilon(P_1-P_2)P_{\rm eff}-P_1P_2=0$, whose positive root is
\begin{equation}
P_{\rm eff}=(P_1P_2)^{1/2}\exp(\operatorname{arsinh}X),\qquad X=2\varepsilon\sinh\frac{\sigma}{2}.
\label{eq:scaling}
\end{equation}
Coverage and contrast enter the ratio $P_{\rm eff}/(P_1P_2)^{1/2}$ through the one variable $X$:
\begin{equation}
\frac{P_{\rm eff}}{(P_1P_2)^{1/2}}=
\begin{cases}
1+X+X^2/2+\dots, & |X|\ll1,\\[2pt]
2X\left(1+1/(4X^2)+\dots\right), & X\gg1,\\[2pt]
(2|X|)^{-1}\left(1-1/(4X^2)+\dots\right), & X\ll-1.
\end{cases}
\end{equation}
For $P_1\gg P_2$ the outer forms are $2\varepsilon P_1$ for $\varepsilon>0$ and $P_2/(2|\varepsilon|)$ for $\varepsilon<0$. The leading forms meet at $|X|=1/2$, that is, at
\begin{equation}
\varepsilon_c=\frac{1}{4\sinh(|\sigma|/2)} ,
\label{eq:epsc}
\end{equation}
which approaches $\tfrac12e^{-|\sigma|/2}$ at strong contrast. The window around half coverage in which the square-root law is the leading form narrows as the square root of the smaller permeability divided by the larger one.

The diffusivity also depends on coverage through $\langle K\rangle=\phi_1K_1+(1-\phi_1)K_2$. To first order,
\begin{equation}
\left.\frac{d\ln D_{\rm eff}}{d\varepsilon}\right|_{\varepsilon=0}
=2\sinh\frac{\sigma}{2}+2\tanh\frac{u}{2}.
\label{eq:slope}
\end{equation}

\subsection{Time scale}

Consider a square cell of side $L$ with no flux through its edges. Modes $a\propto e^{-\lambda t}$ of \eqref{eq:local} have rates equal to the stationary values of
\begin{equation}
Q[a]=\frac{\int P|\nabla a|^2\,dA}{\int K a^2\,dA}
\ \ge\ \frac{P_{\min}}{K_{\max}}\,\frac{\int|\nabla a|^2\,dA}{\int a^2\,dA}.
\end{equation}
The lowest nonzero stationary value of the last quotient is $\pi^2/L^2$. By the min--max theorem the slowest non-uniform mode therefore decays with a time constant
\begin{equation}
\tau\le\frac{K_{\max}L^2}{\pi^2P_{\min}} .
\label{eq:tau}
\end{equation}
At times long compared with this bound the activity in the cell is uniform, as the definition \eqref{eq:deff} requires.

\subsection{Numbers for the model monolayer}

The temperature is 400 K. The assumed parameters are $D_0=$ 10⁻³ cm$^2$/s for both domains, $E_1=$ 0.40 eV, $E_2=$ 0.55 eV and $\Delta=$ 0.10 eV. The normalisation $K_1=1$ is used. It does not affect $D_{\rm eff}$, which is unchanged when $K_1$ and $K_2$ are multiplied by a common factor.

The diffusivities are $D_1=$ 9.12 × 10⁻⁹ cm$^2$/s and $D_2=$ 1.18 × 10⁻¹⁰ cm$^2$/s, and the partition ratio is $K_2/K_1=$ 18.2. Although domain 2 is much slower in terms of $D$, its larger $K$ reduces the permeability contrast to $P_1/P_2=$ 4.27. Equation \eqref{eq:main} gives $D_{\rm eff}=$ 4.60 × 10⁻¹⁰ cm$^2$/s, a fraction 0.444 of $(D_1D_2)^{1/2}$. The partition ratio exceeds the crossover value of 4, so the model lies on the falling branch of \eqref{eq:ulimits}. Values at three temperatures are:

\begin{center}
\begin{tabular}{cccc}
\hline
$T$ (K) & $K_2/K_1$ & $D_{\rm eff}$ (cm$^2$/s) & $E_{\rm app}$ (eV)\\
\hline
300 & 47.9 & 2.97 × 10⁻¹² & 0.523\\
400 & 18.2 & 4.60 × 10⁻¹⁰ & 0.520\\
600 & 6.92 & 6.80 × 10⁻⁸ & 0.512\\
\hline
\end{tabular}
\end{center}

The partition ratio passes through 4 at 837 K, and the two limiting forms of the partition term in \eqref{eq:eapp} meet at 580 K. The two temperatures differ because they mark crossovers of different quantities.

With the closure \eqref{eq:ema}, the coverage crossover at 400 K is $\varepsilon_c=$ 0.316, which corresponds to $\phi_1=$ 0.184 and $\phi_1=$ 0.816. At $\phi_1=$ 0.55 the diffusivity is 1.19 times its half-coverage value, while the linear estimate from \eqref{eq:slope} gives 1.17. Both terms of the slope are positive here: more of domain 1 raises the permeability and lowers the mean storage.

Finally, for a cell of assumed side $L=$ 100 nm, domain 2 has both the smaller $P$ and the larger $K$. The bound \eqref{eq:tau} then reduces to $L^2/(\pi^2D_2)=$ 0.0862 s.